# Nitrogen fugacity equivalent to an ammonia–hydrogen nitriding atmosphere: a numerical check

```python
# Result under test: an NH3-H2 gas of nitriding potential
#   K_N = p(NH3) / p(H2)^(3/2)
# imposes on a surface in equilibrium with it the nitrogen fugacity
#   f = (K * K_N)^2   (pressures in bar, standard pressure 1 bar),
# where K is the constant of NH3 -> 1/2 N2 + 3/2 H2.
# At 773 K and K_N = 1 bar^(-1/2), f is tens of thousands of bar.
# K comes from partition functions with rough molecular constants and from
# a rough measured formation enthalpy of NH3. N2 is assumed not to desorb appreciably.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

R, kB, h, hbar = const.R, const.k, const.h, const.hbar
u = const.atomic_mass
BAR = 1.0e5
T0, T_REF = 773.0, 298.15
KN = 1.0                         # bar^(-1/2)
H_FORM = -46.0e3                 # J/mol at 298.15 K, rough
M_H, M_N = 1.008, 14.007         # atomic masses, u
R_HH, R_NN, R_NH = 0.074, 0.110, 0.101   # distances, nm, rough
ANGLE = 107.0                    # H-N-H angle, degrees, rough
UMBRELLA = 950.0                 # cm^-1, rough
WAVENUMBERS = {"H2": [4200.0], "N2": [2300.0],
               "NH3": [UMBRELLA, 1600.0, 1600.0, 3300.0, 3400.0, 3400.0]}
MASS = {"H2": 2 * M_H, "N2": 2 * M_N, "NH3": M_N + 3 * M_H}
SYMMETRY = {"H2": 2, "N2": 2, "NH3": 3}
CM_TO_K = h * const.c * 100 / kB


def rotational_temperatures(masses, positions_nm):
    m = np.array(masses) * u
    x = np.array(positions_nm) * 1e-9
    x = x - (m[:, None] * x).sum(axis=0) / m.sum()
    inertia = np.eye(3) * (m * (x**2).sum(axis=1)).sum() - (x.T * m) @ x
    moments = np.linalg.eigvalsh(inertia)
    moments = moments[moments > 1e-6 * moments[-1]]
    return hbar**2 / (2 * moments * kB)


ring = 2 * R_NH * np.sin(np.radians(ANGLE / 2)) / np.sqrt(3)
height = np.sqrt(R_NH**2 - ring**2)
phi = 2 * np.pi * np.arange(3) / 3
ammonia_xyz = [[0, 0, height]] + [[ring * np.cos(a), ring * np.sin(a), 0]
                                  for a in phi]
THETA = {"H2": rotational_temperatures([M_H] * 2, [[0, 0, 0], [0, 0, R_HH]]),
         "N2": rotational_temperatures([M_N] * 2, [[0, 0, 0], [0, 0, R_NN]]),
         "NH3": rotational_temperatures([M_N] + [M_H] * 3, ammonia_xyz)}


def q_rotation(name, T):
    theta, sigma = THETA[name], SYMMETRY[name]
    if name == "NH3":
        return np.sqrt(np.pi * T**3 / np.prod(theta)) / sigma
    return T / (sigma * theta[0]) * np.exp(theta[0] / (3 * T))


def vib_temperatures(name, umbrella):
    w = np.array(WAVENUMBERS[name])
    if name == "NH3":
        w[0] = umbrella
    return w * CM_TO_K


def log_q(name, T, umbrella=UMBRELLA):
    """Log of the partition function per molecule at 1 bar."""
    m = MASS[name] * u
    translation = (2 * np.pi * m * kB * T / h**2)**1.5 * kB * T / BAR
    tv = vib_temperatures(name, umbrella)
    return (np.log(translation * q_rotation(name, T))
            - np.log1p(-np.exp(-tv / T)).sum())


def thermal_enthalpy(name, T, umbrella=UMBRELLA):
    """Enthalpy above the molecular ground state, J/mol."""
    tv = vib_temperatures(name, umbrella)
    rotation = 1.5 * T if name == "NH3" else T - THETA[name][0] / 3
    return R * (2.5 * T + rotation + (tv / np.expm1(tv / T)).sum())


def formation_thermal(T, umbrella=UMBRELLA):
    return (thermal_enthalpy("NH3", T, umbrella)
            - 0.5 * thermal_enthalpy("N2", T)
            - 1.5 * thermal_enthalpy("H2", T))


def formation_energy(h_form=H_FORM, umbrella=UMBRELLA):
    return h_form - formation_thermal(T_REF, umbrella)


def log_K(T, h_form=H_FORM, umbrella=UMBRELLA):
    return (0.5 * log_q("N2", T) + 1.5 * log_q("H2", T)
            - log_q("NH3", T, umbrella)
            + formation_energy(h_form, umbrella) / (R * T))


def fugacity(T=T0, kn=KN, **changes):
    return (np.exp(log_K(T, **changes)) * kn)**2


# Translation: explicit levels of a one-dimensional box.
box = 100e-9
n = np.arange(1, 30001)
m_h2 = MASS["H2"] * u
levels = h**2 * n**2 / (8 * m_h2 * box**2)
q_sum = np.exp(-levels / (kB * T0)).sum()
q_box = box * np.sqrt(2 * np.pi * m_h2 * kB * T0) / h
assert abs(q_sum / q_box - 1) < 1e-3

# Rotation of H2: para and ortho levels with spin weights 1 and 3.
J = np.arange(0, 60)
spin = np.where(J % 2 == 0, 1, 3)
for T, tol in ((T0, 1e-3), (T_REF, 5e-3)):
    total = (spin * (2 * J + 1)
             * np.exp(-THETA["H2"][0] * J * (J + 1) / T)).sum() / 4
    assert abs(total / q_rotation("H2", T) - 1) < tol

# Rotation of NH3: symmetric-top levels, weight 4 if K is a multiple of 3,
# otherwise 2, out of 8 proton spin states. Classical formula: within 1 %.
tb, tc = THETA["NH3"][0], THETA["NH3"][2]
top_sum = 0.0
for j in range(100):
    k = np.arange(-j, j + 1)
    weight = np.where(k % 3 == 0, 4, 2)
    top_sum += (2 * j + 1) * (weight * np.exp(
        -(tb * j * (j + 1) + (tc - tb) * k**2) / T0)).sum() / 8
top_error = top_sum / q_rotation("NH3", T0) - 1
assert abs(top_error) < 0.01

# Temperature slope of ln K against the enthalpy of decomposition.
dT = 0.1
slope = (log_K(T0 + dT) - log_K(T0 - dT)) / (2 * dT)
H_dec = -(formation_energy() + formation_thermal(T0))
assert abs(slope * R * T0**2 / H_dec - 1) < 1e-5

# Closed boxes: minimize the Helmholtz energy, then compare the N2 pressure
# at the minimum with the fugacity formula.
mu0 = {s: -log_q(s, T0) for s in MASS}
mu0["NH3"] += formation_energy() / (R * T0)
scale = 75.0                     # bar per unit amount in the box
for n_N2, n_H2 in ((1.0, 3.0), (2.0, 1.5)):
    def amounts(x):
        return {"N2": n_N2 - x / 2, "H2": n_H2 - 1.5 * x, "NH3": x}

    def helmholtz(x):
        return sum(a * (mu0[s] + np.log(a * scale) - 1)
                   for s, a in amounts(x).items())
    top = min(2 * n_N2, n_H2 / 1.5)
    best = minimize_scalar(helmholtz, bounds=(1e-9, top - 1e-9),
                           method="bounded", options={"xatol": 1e-10})
    p = {s: a * scale for s, a in amounts(best.x).items()}
    kn_box = p["NH3"] / p["H2"]**1.5
    assert abs(fugacity(kn=kn_box) / p["N2"] - 1) < 1e-4

# Main result and its sensitivity to the rough inputs.
K = np.exp(log_K(T0))
f = fugacity()
f_h = [fugacity(h_form=H_FORM + d) for d in (-500.0, 500.0)]
f_u = [fugacity(umbrella=UMBRELLA * s) for s in (0.95, 1.05)]
f_t = [fugacity(T=T0 + d) for d in (-10.0, 10.0)]
for value in [f] + f_h + f_u + f_t:
    assert 1e4 < value < 1e5

# Compositions at 1 bar total pressure.
x_mix = brentq(lambda x: x + KN * x**1.5 - 1, 0, 1)
x_crack = brentq(lambda x: 4 * x / 3 + KN * x**1.5 - 1, 0, 1)
p_N2 = x_crack / 3
x_eq = brentq(lambda x: 4 * x / 3 + np.sqrt(x / 3) * x**1.5 / K - 1, 0, 1)
kn_eq = np.sqrt(x_eq / 3) / K
assert kn_eq < 0.01 * KN and f > 1e4 * p_N2

# Real N2: hard spheres with mean-field attraction, rough parameters.
DIAMETER, ATTRACTION = 0.34, 1.5e6   # nm; bar cm^6/mol^2
RT = R * T0 * 10                     # bar cm^3/mol


def real_gas(rho, d):
    """Pressure and log fugacity (bar) at density rho in mol/cm^3."""
    e = rho * const.N_A * np.pi * (d * 1e-7)**3 / 6
    pressure = (rho * RT * (1 + e + e**2 - e**3) / (1 - e)**3
                - ATTRACTION * rho**2)
    log_f = (np.log(rho * RT) + (8 * e - 9 * e**2 + 3 * e**3) / (1 - e)**3
             - 2 * ATTRACTION * rho / RT)
    return pressure, log_f, e


def density_for(target, d):
    return brentq(lambda r: real_gas(r, d)[1] - np.log(target), 1e-6, 0.035)


rho_real = density_for(f, DIAMETER)
p_real, _, packing = real_gas(rho_real, DIAMETER)
p_range = [real_gas(density_for(f, d), d)[0] for d in (0.33, 0.35)]
grid = np.geomspace(1e-7, rho_real, 40001)
p_grid = real_gas(grid, DIAMETER)[0]
work = (np.diff(p_grid) * 0.5 * (1 / grid[1:] + 1 / grid[:-1])).sum() / RT
assert abs(np.log(p_grid[0]) + work - np.log(f)) < 1e-3
assert p_real < f

# Ammonia non-ideality, with NH3 treated as a pure gas at its partial
# pressure: the H2 and cross terms of the mixture are left out.
# Rough second virial coefficient.
B_NH3 = -50.0                        # cm^3/mol
p_NH3 = KN * x_mix**1.5
nonideal = np.expm1(2 * B_NH3 * p_NH3 / RT)


# N2 desorption from a dilute surface:
# y = surface activity / ammonia-equilibrium activity.
def steady_activity(r):
    return (np.sqrt(1 + 4 * r) - 1) / (2 * r)


for r in (0.1, 1.0):
    run = solve_ivp(lambda t, y: 1 - y - r * y**2, (0, 40), [0.0],
                    rtol=1e-9, atol=1e-11)
    assert abs(run.y[0, -1] - steady_activity(r)) < 1e-6
y_limit = np.sqrt(1e4 / f)
r_limit = (1 - y_limit) / y_limit**2
assert abs(f * steady_activity(r_limit)**2 / 1e4 - 1) < 1e-8

print(f"Temperature: {T0:.0f} K; nitriding potential: {KN:.1f} bar^-1/2")
print(f"Input NH3 formation enthalpy, 298.15 K: {H_FORM/1e3:.1f} kJ/mol")
print(f"Input distances HH, NN, NH: {R_HH:.3f}, {R_NN:.3f}, {R_NH:.3f} nm")
print(f"Input H-N-H angle: {ANGLE:.0f} degrees")
for s in MASS:
    print(f"Input wavenumbers {s}:", *[f"{w:.0f}" for w in WAVENUMBERS[s]],
          "cm^-1")
for s in MASS:
    print(f"Rotational temperatures {s}:",
          *[f"{t:.2f}" for t in THETA[s]], "K")
for s in MASS:
    print(f"ln q at 1 bar, 773 K, {s}: {log_q(s, T0):.4f}")
print(f"NH3 rotor, level sum against formula: {100*top_error:.2f} %")
print(f"NH3 formation energy at 0 K: {formation_energy()/1e3:.2f} kJ/mol")
print(f"Decomposition enthalpy at 773 K: {H_dec/1e3:.2f} kJ/mol")
print(f"RT at 773 K: {R*T0/1e3:.3f} kJ/mol")
print(f"ln K: {log_K(T0):.3f}; K: {K:.1f}")
print(f"Equivalent N2 fugacity: {f:.3e} bar = {f*BAR/1e9:.2f} GPa")
print(f"Fugacity at K_N = 0.1 bar^-1/2: {fugacity(kn=0.1):.0f} bar")
for T in (723.0, 823.0):
    print(f"Fugacity at {T:.0f} K, same K_N: {fugacity(T=T):.3e} bar")
print(f"NH3-H2 mixture: p(H2) {x_mix:.3f}, p(NH3) {p_NH3:.3f} bar")
print(f"Cracked ammonia: p(H2) {x_crack:.3f}, p(NH3) {x_crack**1.5:.3f},"
      f" p(N2) {p_N2:.3f} bar")
print(f"Fugacity / actual N2 pressure: {f/p_N2:.2e}")
print(f"K_N at full gas equilibrium, 1 bar: {kn_eq:.5f} bar^-1/2")
print(f"Fugacity, enthalpy -/+ 0.5 kJ/mol: {f_h[0]:.3e}, {f_h[1]:.3e} bar")
print(f"Fugacity, umbrella mode -/+ 5 %: {f_u[0]:.3e}, {f_u[1]:.3e} bar")
print(f"Fugacity, temperature -/+ 10 K: {f_t[0]:.3e}, {f_t[1]:.3e} bar")
print(f"Input NH3 second virial coefficient: {B_NH3:.0f} cm^3/mol")
print(f"Fugacity change if NH3 were a pure gas at its partial pressure: {100*nonideal:.3f} %")
for r in (0.1, 1.0):
    y = steady_activity(r)
    print(f"Desorption ratio {r:.1f}: activity factor {y:.3f},"
          f" fugacity {f*y*y:.3e} bar")
print(f"Desorption ratio for fugacity 10^4 bar: {r_limit:.2f}")
print(f"Input N2 diameter: {DIAMETER:.2f} nm; attraction:"
      f" {ATTRACTION:.1e} bar cm^6/mol^2")
print(f"Real N2 density: {rho_real:.4f} mol/cm^3; packing: {packing:.3f}")
print(f"Real N2 pressure at this fugacity: {p_real:.0f} bar")
print(f"Same, diameter 0.33 and 0.35 nm: {p_range[0]:.0f},"
      f" {p_range[1]:.0f} bar")
print("verified")
```

It prints:

```
Temperature: 773 K; nitriding potential: 1.0 bar^-1/2
Input NH3 formation enthalpy, 298.15 K: -46.0 kJ/mol
Input distances HH, NN, NH: 0.074, 0.110, 0.101 nm
Input H-N-H angle: 107 degrees
Input wavenumbers H2: 4200 cm^-1
Input wavenumbers N2: 2300 cm^-1
Input wavenumbers NH3: 950 1600 1600 3300 3400 3400 cm^-1
Rotational temperatures H2: 87.88 87.88 K
Rotational temperatures N2: 2.86 2.86 K
Rotational temperatures NH3: 14.44 14.44 9.13 K
ln q at 1 bar, 773 K, H2: 15.5451
ln q at 1 bar, 773 K, N2: 22.8938
ln q at 1 bar, 773 K, NH3: 23.1977
NH3 rotor, level sum against formula: 0.38 %
NH3 formation energy at 0 K: -39.07 kJ/mol
Decomposition enthalpy at 773 K: 53.58 kJ/mol
RT at 773 K: 6.427 kJ/mol
ln K: 5.488; K: 241.9
Equivalent N2 fugacity: 5.851e+04 bar = 5.85 GPa
Fugacity at K_N = 0.1 bar^-1/2: 585 bar
Fugacity at 723 K, same K_N: 1.857e+04 bar
Fugacity at 823 K, same K_N: 1.618e+05 bar
NH3-H2 mixture: p(H2) 0.570, p(NH3) 0.430 bar
Cracked ammonia: p(H2) 0.492, p(NH3) 0.345, p(N2) 0.164 bar
Fugacity / actual N2 pressure: 3.57e+05
K_N at full gas equilibrium, 1 bar: 0.00207 bar^-1/2
Fugacity, enthalpy -/+ 0.5 kJ/mol: 5.008e+04, 6.836e+04 bar
Fugacity, umbrella mode -/+ 5 %: 5.590e+04, 6.093e+04 bar
Fugacity, temperature -/+ 10 K: 4.703e+04, 7.240e+04 bar
Input NH3 second virial coefficient: -50 cm^3/mol
Fugacity change if NH3 were a pure gas at its partial pressure: -0.067 %
Desorption ratio 0.1: activity factor 0.916, fugacity 4.910e+04 bar
Desorption ratio 1.0: activity factor 0.618, fugacity 2.235e+04 bar
Desorption ratio for fugacity 10^4 bar: 3.43
Input N2 diameter: 0.34 nm; attraction: 1.5e+06 bar cm^6/mol^2
Real N2 density: 0.0239 mol/cm^3; packing: 0.296
Real N2 pressure at this fugacity: 5126 bar
Same, diameter 0.33 and 0.35 nm: 5544, 4756 bar
verified
```
